\paragraph{The premises, and what $\tau$ is.}
A particle of mass $m$ moves in $d$ Cartesian dimensions with $H=T+V$ and $T=-\hbar^2\nabla^2/2m$. The potential $V$ is real, smooth and bounded below. The step $\tau>0$ is imaginary time divided by $\hbar$, so it is an inverse energy. The ground state $\psi_0$ of $H$ is isolated, nondegenerate, real and normalised, its energy is $E_0$, and $\langle\cdot\rangle$ denotes an expectation value in it. The symbol $O(\tau^n)$ refers to power series in $\tau$, compared coefficient by coefficient. Where such a series is applied to an eigenvalue, a state or a trace, we assume that its coefficients are finite and that it is asymptotic. The result to be derived is
\begin{equation}\label{eq:main}
U\equiv e^{-\tau V/6}\,e^{-\tau T/2}\,e^{-2\tau W/3}\,e^{-\tau T/2}\,e^{-\tau V/6}
=e^{-\tau H}+O(\tau^5),
\end{equation}
with
\begin{equation}\label{eq:W}
W=V+\frac{\tau^2}{48}\,\frac{\hbar^2}{m}\,|\nabla V|^2 .
\end{equation}

\paragraph{Where a gradient comes from.}
Three commutators will be needed:
\begin{equation}
K=[V,T],\qquad C=[V,[T,V]]=-[V,K],\qquad D=[T,[V,T]]=[T,K].
\end{equation}
The product rule $\nabla^2(Vf)=f\nabla^2V+2\nabla V\cdot\nabla f+V\nabla^2f$ gives
\begin{equation}
K=\frac{\hbar^2}{2m}\left(\nabla^2V+2\nabla V\cdot\nabla\right).
\end{equation}
A function of position $A$ commutes with the first term, and $[A,\nabla]=-(\nabla A)$. Hence
\begin{equation}\label{eq:AK}
[A,K]=-\frac{\hbar^2}{m}\,\nabla V\cdot\nabla A,
\qquad
C=\frac{\hbar^2}{m}\,|\nabla V|^2 ,
\end{equation}
where the second formula is the first with $A=V$. Thus $C$ is a nonnegative function of position and can be added to a potential. In contrast, $D$ contains the differential operator $-(\hbar^4/m^2)\sum_{i,j}(\partial_i\partial_jV)\,\partial_i\partial_j$. We shall therefore remove $D$ by the choice of the substeps, and cancel $C$ by changing the potential.

\paragraph{The one lemma that is needed.}
Write $e^{X/2}e^Ye^{X/2}=e^Z$. Replacing $(X,Y)$ by $(-X,-Y)$ turns the product into its inverse and so changes the sign of $Z$. Consequently $Z$ has no terms of even degree: $Z=X+Y+Z_3+\dots$, with $Z_3$ cubic. Multiplying the three exponential series, we find the cubic part of the product to be
\begin{equation}
\frac{X^3+Y^3}{6}+\frac{X^2Y+YX^2}{8}+\frac{XYX}{4}+\frac{XY^2+Y^2X}{4}.
\end{equation}
The cubic part of $e^Z$ is $(X+Y)^3/6+Z_3$, and $(X+Y)^3$ contains each of the eight three-letter words once. Subtraction leaves
\begin{equation}
Z_3=\frac{2XYX-X^2Y-YX^2}{24}-\frac{2YXY-Y^2X-XY^2}{12}.
\end{equation}
Both numerators are double commutators, so that
\begin{equation}\label{eq:lemma}
Z=X+Y+\frac{1}{24}[X,[Y,X]]-\frac{1}{12}[Y,[X,Y]]
+\text{terms of degree five and higher}.
\end{equation}

\paragraph{Five factors are the lemma used twice.}
Leave the coefficients open and consider
\begin{equation}
S(\tau)=e^{-a\tau V}\,e^{-\tau T/2}\,e^{-\tau(bV+c\tau^2C)}\,e^{-\tau T/2}\,e^{-a\tau V}.
\end{equation}
For the inner three factors, put $X=-\tau T$ and $Y=-\tau(bV+c\tau^2C)$ in \eqref{eq:lemma}. Inside a double commutator the term $c\tau^3C$ is multiplied by at least two more powers of $\tau$, so it contributes there at $O(\tau^5)$. The logarithm of the inner product is
\begin{equation}
Z_{\rm in}=-\tau(T+bV)-\tau^3\left[\frac{b}{24}D+\left(c-\frac{b^2}{12}\right)C\right]+O(\tau^5).
\end{equation}
For the outer step, put $X=-2a\tau V$ and $Y=Z_{\rm in}$. Since $V$ commutes with itself,
\begin{equation}
\begin{aligned}
{}[X,[Y,X]]&=-4a^2\tau^3\,C+O(\tau^5),\\
[Y,[X,Y]]&=-2a\tau^3\,[T+bV,K]+O(\tau^5)=-2a\tau^3(D-bC)+O(\tau^5).
\end{aligned}
\end{equation}
Define the effective Hamiltonian by $S=e^{-\tau H_S}$. Collecting terms gives
\begin{equation}\label{eq:HS}
H_S=T+(2a+b)V+\tau^2\left[\frac{b-4a}{24}\,D
+\left(c-\frac{b^2}{12}+\frac{a(a+b)}{6}\right)C\right]+O(\tau^4).
\end{equation}

\paragraph{Why the denominator is 48.}
The term of order zero in \eqref{eq:HS} is $H$ if $2a+b=1$, and $D$ drops out if $b=4a$. These two conditions give $a=1/6$ and $b=2/3$. The coefficient of $C$ then vanishes for
\begin{equation}
c=\frac{b^2}{12}-\frac{a(a+b)}{6}=\frac{1}{27}-\frac{5}{216}=\frac{1}{72}.
\end{equation}
With $c=0$ the error $-\tau^2C/72$ would remain in $H_S$, and no coefficient would be left to remove it. The middle exponent is $-\tau b\,[V+(c/b)\tau^2C]$, and $c/b=1/48$. Together with \eqref{eq:AK} this is \eqref{eq:W}.

\paragraph{Why a fifth-order remainder is called fourth order.}
Each exponent in $S$ is odd in $\tau$, including the gradient term, and the factors read the same in both directions. Hence $S(-\tau)S(\tau)=1$, and $H_S$ is even in $\tau$. Cancelling its $\tau^2$ term therefore gives
\begin{equation}\label{eq:HU}
U=e^{-\tau H_U},\qquad H_U=H+O(\tau^4),
\end{equation}
which proves \eqref{eq:main}. A fixed projection length $\beta$ takes $n=\beta/\tau$ steps, and $U^n=e^{-\beta H_U}=e^{-\beta H}+O(\tau^4)$. One power of $\tau$ is lost because the number of steps grows as $1/\tau$.

\paragraph{What ``positive'' means for a walker.}
The kernel of $e^{-sT}$ for $s>0$ is the normalised Gaussian
\begin{equation}\label{eq:G}
G_s(\mathbf r,\mathbf r')=\left(\frac{m}{2\pi\hbar^2s}\right)^{d/2}
\exp\left(-\frac{m|\mathbf r-\mathbf r'|^2}{2\hbar^2s}\right).
\end{equation}
Both kinetic substeps in $U$ have $s=\tau/2>0$, so
\begin{equation}\label{eq:kernel}
U(\mathbf r,\mathbf r')=\int d^du\;G_{\tau/2}(\mathbf r,\mathbf u)\,G_{\tau/2}(\mathbf u,\mathbf r')\,
e^{-\tau[V(\mathbf r)+4W(\mathbf u)+V(\mathbf r')]/6}
\end{equation}
has a positive integrand. A diffusion Monte Carlo walker samples it by two Gaussian moves, $\mathbf r'\to\mathbf u\to\mathbf r$, each of variance $\hbar^2\tau/2m$ per coordinate. Its weight is multiplied by the exponential in \eqref{eq:kernel}. Since $W\ge V\ge V_{\min}$, where $V_{\min}$ is the lower bound of the potential, this multiplier lies between zero and $e^{-\tau V_{\min}}$ at any step size. Moreover $U=BB^\dagger$ with $B=e^{-\tau V/6}e^{-\tau T/2}e^{-\tau W/3}$, so $U$ is also a symmetric positive operator.

\paragraph{What the walk converges to.}
Assume that the largest eigenvalue $\Lambda_0$ of the step operator is isolated. By the Perron--Frobenius theorem for positive kernels it is nondegenerate and has a positive eigenfunction $\phi_0$, which we normalise. Repeated steps project a positive starting distribution onto $\phi_0$. The mean total weight then changes by the factor $\Lambda_0$ per step, and a point between two steps in the middle of a long path has the density $\phi_0^2$. We measure the time-step biases by
\begin{equation}\label{eq:bias}
\delta E=-\frac{\ln\Lambda_0}{\tau}-E_0,\qquad
\delta A=\langle\phi_0|A|\phi_0\rangle-\langle A\rangle .
\end{equation}
For $U$, perturbation theory applied to \eqref{eq:HU} gives $\delta E=O(\tau^4)$ and $\phi_0=\psi_0+O(\tau^4)$. It follows that $\delta A=O(\tau^4)$ as well.

\paragraph{Why 24 appears in the primitive form.}
Now take three factors with a modified potential,
\begin{equation}
P_g=e^{-\tau V_g/2}\,e^{-\tau T}\,e^{-\tau V_g/2}=e^{-\tau H_g},\qquad V_g=V+g\tau^2C .
\end{equation}
The lemma with $X=-\tau V_g$ and $Y=-\tau T$ gives
\begin{equation}
H_g=H+\tau^2\left[\left(g+\frac1{24}\right)C-\frac1{12}D\right]+O(\tau^4).
\end{equation}
No choice of $g$ removes $D$. However, $[H,K]=[T,K]+[V,K]=D-C$, so
\begin{equation}\label{eq:Hg}
H_g=H+\tau^2\left[\left(g-\frac1{24}\right)C-\frac1{12}[H,K]\right]+O(\tau^4).
\end{equation}
The commutator $[H,K]$ has zero expectation value in a bound eigenstate of $H$. First-order perturbation theory therefore yields
\begin{equation}\label{eq:dE}
\delta E=\left(g-\frac1{24}\right)\tau^2\langle C\rangle+O(\tau^4).
\end{equation}
The unmodified primitive step $P_0$ has the leading bias $-\tau^2\langle C\rangle/24$, and the choice $g=1/24$ cancels it.

\paragraph{What that choice leaves uncorrected.}
Since $e^{\epsilon K}He^{-\epsilon K}=H-\epsilon[H,K]+O(\epsilon^2)$, equation \eqref{eq:Hg} with $g=1/24$ reads
\begin{equation}
H_{1/24}=e^{\tau^2K/12}\,H\,e^{-\tau^2K/12}+O(\tau^4).
\end{equation}
As a commutator of two Hermitian operators, $K$ is anti-Hermitian, so this transformation is unitary. It preserves the eigenvalues, which are thus correct up to $O(\tau^4)$. If the potential confines the particle so that the trace is finite, cyclic invariance also gives $\operatorname{Tr}P_{1/24}^{\,n}=\operatorname{Tr}e^{-\beta H}+O(\tau^4)$. The eigenfunctions, however, are transformed:
\begin{equation}
\phi_0=\psi_0+\frac{\tau^2}{12}K\psi_0+O(\tau^4).
\end{equation}
Using $K^\dagger=-K$ and then \eqref{eq:AK}, we obtain for a function of position
\begin{equation}\label{eq:dA}
\delta A=\frac{\tau^2}{12}\langle[A,K]\rangle+O(\tau^4)
=-\frac{\hbar^2\tau^2}{12m}\langle\nabla V\cdot\nabla A\rangle+O(\tau^4).
\end{equation}
In particular $\delta V=-\tau^2\langle C\rangle/12+O(\tau^4)$. Here $\langle C\rangle>0$ for a nonconstant potential, because $\psi_0$ has no nodes. The step $P_{1/24}$ thus has a fourth-order energy and a second-order error in the sampled distribution.

\paragraph{Illustration: a Morse model of HCl.}
Let $x$, on the whole real line, be the displacement of the bond from equilibrium, leave out rotation, and take
\begin{equation}
V=D_e(1-y)^2,\qquad y=e^{-\kappa x},\qquad
\omega=\kappa\sqrt{\frac{2D_e}{m}},\qquad \lambda=\frac{2D_e}{\hbar\omega}.
\end{equation}
The atomic masses are given as 1.008 amu and 34.97 amu, so the reduced mass is $m=0.980$ amu. We assume the round parameters $D_e=4.6$ eV and $\kappa=1.9$ \AA$^{-1}$; the results belong to this model. They give $\hbar\omega=376$ meV and $\lambda=24.4$. Substitution in the Schr\"odinger equation verifies the nodeless solution
\begin{equation}
\psi_0\propto y^{\lambda-1/2}e^{-\lambda y},\qquad
E_0=\hbar\omega\left(\frac12-\frac1{8\lambda}\right).
\end{equation}
With $|dx|=dy/(\kappa y)$, the moments are gamma integrals,
\begin{equation}
\langle y^k\rangle=\frac{\Gamma(2\lambda-1+k)}{(2\lambda)^k\,\Gamma(2\lambda-1)}.
\end{equation}
Equation \eqref{eq:AK} gives $C=2D_e(\hbar\omega)^2y^2(1-y)^2$. Expanding $V$ and $C$ in powers of $y$ and inserting the moments leads to
\begin{equation}
\langle V\rangle=\frac{\hbar\omega}{4},\qquad
\langle C\rangle=(\hbar\omega)^3\,\frac{(2\lambda-1)(\lambda+1)}{4\lambda^2}.
\end{equation}
Numerically, $E_0=186$ meV, $\langle V\rangle=94.1$ meV and $\langle C\rangle=0.510\,(\hbar\omega)^3$.

\paragraph{The biases without statistical noise.}
We build the kernels of $P_0$, $P_{1/24}$ and $U$ from \eqref{eq:G} and \eqref{eq:kernel} on a uniform grid. In units of $\sqrt{\hbar/m\omega}$ it runs from $-4.5$ to $7.5$ with spacing $0.3$. Each integral becomes a sum multiplied by the spacing, and diagonalisation supplies $\Lambda_0$ and $\phi_0$ for \eqref{eq:bias}. The table lists the biases in $\mu$eV. The observed order $p$ is the base-two logarithm of the ratio of the biases at $\hbar\omega\tau=1/2$ and $1/4$.

\begin{center}
\begin{tabular}{llrrrr}
\hline
Step & Bias & $\hbar\omega\tau=1$ & $\hbar\omega\tau=1/2$ & $\hbar\omega\tau=1/4$ & $p$\\
\hline
$P_0$ & $\delta E$ & $-7067.09$ & $-1931.55$ & $-495.35$ & $1.96$\\
$P_0$ & $\delta V$ & $-9840.94$ & $-2822.63$ & $-734.59$ & $1.94$\\
$P_{1/24}$ & $\delta E$ & $-330.28$ & $-25.51$ & $-1.69$ & $3.91$\\
$P_{1/24}$ & $\delta V$ & $-13657.16$ & $-3830.27$ & $-988.62$ & $1.95$\\
$U$ & $\delta E$ & $-64.53$ & $-4.45$ & $-0.29$ & $3.96$\\
$U$ & $\delta V$ & $-109.80$ & $-7.33$ & $-0.47$ & $3.97$\\
\hline
\end{tabular}
\end{center}

At $\hbar\omega\tau=1/4$, the leading term of \eqref{eq:dE} is $-500$ $\mu$eV for $P_0$, and that of \eqref{eq:dA} with $A=V$ is $-1000$ $\mu$eV for $P_{1/24}$. Dividing the corresponding tabulated biases by $\tau^2$ and extrapolating linearly in $\tau^2$ to zero from the two smaller steps reproduces the coefficients $-\langle C\rangle/24$ and $-\langle C\rangle/12$ to within one per cent. Each observed order rounds to the derived one: two for both biases of $P_0$, four for the energy and two for the mean potential with $P_{1/24}$, and four for both with $U$.